# Leading symmetric Huang scattering is blind to the elastic dipole's sign

## From random defects to the symmetric intensity

Before a computed relaxation of a vacancy or a self-interstitial is fitted to diffuse x-ray intensity, one has to decide whether the sign of the relaxation may be a fit parameter. If the data are averages over two points on opposite sides of a Bragg reflection, and the fit uses their leading dependence on the distance from the reflection, the answer is no. That part of the intensity is quadratic in the elastic dipole of the defect. It can constrain the size of the dipole, but the sign has to come from another quantity.

Consider first a crystal with one atom per primitive cell, $N$ sites $\mathbf R_n$ and periodic boundaries. The sites are those of the average lattice, so that a uniform expansion caused by the defects is already contained in them. The scattering vector is $\mathbf K=\mathbf G+\mathbf q$, where $\mathbf G$ is a reciprocal vector of this average lattice and $\mathbf q$ is small but not zero. Scattering is kinematic, meaning that each photon is scattered once, and the atoms are at rest. Thermal motion is added later.

A defect at the origin displaces the atom at $\mathbf R_n$ by $\mathbf v_n$. It also adds or removes atoms, which changes the scattering amplitude by $f_D$, while $f$ is the amplitude of one host atom. For a vacancy $f_D=-f$. For a dumbbell, in which two atoms at $\pm\mathbf d$ replace one atom at the origin, $f_D=f[2\cos(\mathbf K\cdot\mathbf d)-1]$.

With many defects the displacements add in the harmonic lattice, and the phase factor of an atom becomes a product over defects. Each factor is written as one plus a deviation:

$$
\prod_d e^{i\mathbf K\cdot\mathbf v^{(d)}}
=1+\sum_d\left(e^{i\mathbf K\cdot\mathbf v^{(d)}}-1\right)+\text{products of two or more deviations}.
$$

The products describe atoms displaced noticeably by several defects at once. They are dropped for a dilute crystal, and their size is estimated below. Since $e^{i\mathbf G\cdot\mathbf R_n}=1$, the total amplitude divided by $f$ is then

$$
\mathcal F(\mathbf K)=\sum_n e^{i\mathbf q\cdot\mathbf R_n}
+\sum_d e^{i\mathbf q\cdot\mathbf R_d}\,\Phi_d(\mathbf K),
$$

$$
\Phi(\mathbf K)=\frac{f_D}{f}+\sum_n e^{i\mathbf q\cdot\mathbf R_n}\left(e^{i\mathbf K\cdot\mathbf v_n}-1\right).
$$

The first sum in $\mathcal F$ is the Bragg amplitude. It vanishes for every nonzero $\mathbf q$ that the periodic boundaries allow. The intensity that remains is a double sum over defects,

$$
|\mathcal F|^2=\sum_d|\Phi_d|^2+\sum_{d\ne d'}\Phi_d\Phi_{d'}^*\,e^{i\mathbf q\cdot(\mathbf R_d-\mathbf R_{d'})}.
$$

Let the defects be placed at random, with no correlation except that two of them cannot share a site. The sum of the last phase factor over all pairs of different sites is $|\sum_n e^{i\mathbf q\cdot\mathbf R_n}|^2-N=-N$, and there are $N(N-1)$ such pairs. Its average is therefore $-1/(N-1)$. If $c_s$ is the number of defects of species $s$ per atom, the cross terms contribute $-|\sum_s c_s\Phi_s|^2$ per atom in a large crystal, which is of second order in concentration. To first order,

$$
S(\mathbf K)=\frac{\langle|\mathcal F|^2\rangle}{N}=\sum_s c_s|\Phi_s(\mathbf K)|^2 .
$$

Different orientations of one defect count as different species. Intensities add here, not amplitudes, so a contracting defect does not cancel the signal of an expanding one placed independently of it.

The neglected overlap can be sized in the same way. An atom near one defect also receives a phase from each of the others. If the defects have inversion symmetry, the average of one such phase factor over random positions is $1-L/N$, where

$$
L=\sum_n\left[1-\cos(\mathbf G\cdot\mathbf v_n)\right].
$$

The sine part cancels between $\mathbf R_n$ and $-\mathbf R_n$. For $cN$ defects the product is $(1-L/N)^{cN}\simeq e^{-cL}$. On average, overlap reduces the amplitude of a single defect by this factor and its intensity by $e^{-2cL}$. The products also vary with the arrangement of the defects, which adds diffuse intensity and offsets part of the loss. As an estimate, the overlap is negligible when $2cL\ll1$.

The displacement field now has to be related to the elastic dipole. Let $\mathbf F_n$ be the forces which, applied to a perfect harmonic lattice, produce the displacements $\mathbf v_n$. With this definition a strongly distorted core is represented by its equivalent forces. They are assumed to have a short range, and they have no resultant and no torque. If $\mathbf h$ runs over the vectors to interacting neighbours and $\mathsf K_{\mathbf h}$ is the force-constant matrix of such a pair, equilibrium requires

$$
\sum_{\mathbf h}\mathsf K_{\mathbf h}\left[\mathbf v(\mathbf R_n+\mathbf h)-\mathbf v(\mathbf R_n)\right]+\mathbf F_n=0 .
$$

Define $\tilde{\mathbf u}(\mathbf q)=\sum_n\mathbf v_n e^{i\mathbf q\cdot\mathbf R_n}$ and $\tilde{\mathbf F}$ likewise. Multiplying by $e^{i\mathbf q\cdot\mathbf R_n}$ and summing turns the shifted displacement into $e^{-i\mathbf q\cdot\mathbf h}\tilde{\mathbf u}$. Because $\mathsf K_{\mathbf h}=\mathsf K_{-\mathbf h}$, the sine parts cancel in pairs, and

$$
\mathsf D_{\rm lat}(\mathbf q)\,\tilde{\mathbf u}=\tilde{\mathbf F},\qquad
\mathsf D_{\rm lat}(\mathbf q)=\sum_{\mathbf h}\mathsf K_{\mathbf h}\left[1-\cos(\mathbf q\cdot\mathbf h)\right].
$$

At long wavelengths the left side must agree with elasticity. The elastic force per volume is $C_{ijkl}\partial_j\partial_l u_k$, which for a plane wave is $-C_{ijkl}q_jq_lu_k$. One atom occupies the volume $\Omega$, so

$$
\mathsf D_{\rm lat}(\mathbf q)\to\Omega\,\mathsf D(\mathbf q),\qquad
D_{ik}(\mathbf q)=C_{ijkl}q_jq_l .
$$

On the right side the exponential is expanded. The term of order zero is the resultant force, which vanishes. The next term is

$$
\tilde F_i=i\sum_nF_{n,i}R_{n,j}q_j=iP_{ij}q_j,\qquad
P_{ij}=\sum_nF_{n,i}R_{n,j}.
$$

This $P$ is the elastic dipole. It has the unit of energy, and it is symmetric because there is no torque. Outward forces make its diagonal elements positive. In a uniform strain $\varepsilon$ the forces do the work $P_{ij}\varepsilon_{ij}$, hence $P_{ij}=-\partial E/\partial\varepsilon_{ij}$ at zero strain. In a supercell calculation with a fixed cell, $P$ is thus minus the cell volume times the stress induced by the defect, if tension is counted as positive stress.

Combining the two limits gives the displacement field at small $\mathbf q$,

$$
\tilde{\mathbf u}(\mathbf q)=\frac{i}{\Omega}\,\mathsf D(\mathbf q)^{-1}P\,\mathbf q .
$$

Since $\mathsf D$ is quadratic in $\mathbf q$, this field grows as $1/q$. In real space it corresponds to a displacement that falls as $1/r^2$. The sign can be traced with an outward field $\mathbf v=\alpha\mathbf r/r^3=-\alpha\nabla(1/r)$, where $\alpha>0$. The transform of $1/r$ is $4\pi/q^2$, and integration by parts turns $-\nabla$ into $+i\mathbf q$. The transform of the outward field is therefore $4\pi i\alpha\mathbf q/q^2$, with a positive factor of $i\mathbf q$, as a positive dipole requires.

The amplitude $\Phi$ can now be ordered in powers of $q$. Its part linear in the displacement is $i\mathbf K\cdot\tilde{\mathbf u}=i\mathbf G\cdot\tilde{\mathbf u}+i\mathbf q\cdot\tilde{\mathbf u}$. The first of these gives the leading term

$$
A(\mathbf q)=-\frac{1}{\Omega}\,\mathbf G\cdot\mathsf D(\mathbf q)^{-1}P\,\mathbf q ,
$$

which is real, of order $1/q$, and odd: $A(-\mathbf q)=-A(\mathbf q)$. The second gives $-\mathbf q\cdot\mathsf D^{-1}P\mathbf q/\Omega$, which is of order $q^0$ and even.

The part quadratic in the displacement is a sum of $(\mathbf G\cdot\mathbf v_n)^2$. Because $v_n^2$ falls as $1/r^4$, the sum converges in three dimensions and tends to a constant. The sums of higher powers of $\mathbf G\cdot\mathbf v_n$ converge faster and also tend to constants, as does $f_D/f$. A defect without inversion symmetry has one more contribution of order $q^0$. It comes from the next term in the expansion of $\tilde{\mathbf F}$, which is $-\tfrac12\sum_n\mathbf F_n(\mathbf q\cdot\mathbf R_n)^2$. Divided by the quadratic $\Omega\mathsf D$, it gives an even function of direction. All terms of order $q^0$ are therefore even in $\mathbf q$. Calling their sum $B$,

$$
\Phi(\mathbf G+\mathbf q)=A(\mathbf q)+B(\mathbf q)+O(q),
$$

$$
|\Phi|^2=A^2+2A\,\mathrm{Re}\,B+O(q^0).
$$

The remainder of order $q$ in $\Phi$ multiplies $A$ and so contributes at order $q^0$ to the intensity, like $|B|^2$. The middle term is of order $1/q$. It is the product of an odd and an even function and changes sign with $\mathbf q$. In the average over $\mathbf G+\mathbf q$ and $\mathbf G-\mathbf q$ it drops out, and

$$
S_{\rm sym}(\mathbf q)=\sum_sc_s\left[\frac{\mathbf G\cdot\mathsf D(\mathbf q)^{-1}P_s\,\mathbf q}{\Omega}\right]^2+O(q^0).
$$

This is the leading symmetric Huang scattering. It grows as $1/q^2$ towards the reflection, and the corrections are smaller by a relative order $q^2$. Replacing every $P_s$ by $-P_s$ reverses each square bracket and leaves the sum unchanged. To this order an inward relaxation and an outward one of equal strength give the same intensity in every direction of $\mathbf q$ and at every reflection.

What the measurement can determine follows from writing the bracket as $t_{ij}P_{s,ij}$, with $t_{ij}=G_k(D^{-1})_{ki}q_j/\Omega$. Then

$$
S_{\rm sym}=t_{ij}t_{kl}\sum_sc_sP_{s,ij}P_{s,kl}.
$$

The defects enter through the sum of products of dipole components. Relative signs between components of one dipole can leave a trace, for instance whether a defect pushes along one axis and pulls along another. A common reversal of all components cannot. The concentration is not separated from the dipole either, since $c$ and $P$ can be traded at fixed $cP^2$. If the concentration is known independently, the magnitude of $P$ follows, and two defects with known and unequal magnitudes can be told apart by it. That identification rests on size and not on the direction of relaxation.

Two conditions deserve attention. First, the bracket can vanish. For an isotropic dipole in a cubic crystal, with $\mathbf q$ along a cube axis, $\mathsf D^{-1}P\mathbf q$ is parallel to $\mathbf q$. If $\mathbf G$ is perpendicular to that axis, the $1/q^2$ term is absent and the terms of order $q^0$ dominate. Second, the positions must be uncorrelated. A pair of defects at a fixed separation $\boldsymbol\rho$ has, to leading order, the intensity

$$
|A_1+A_2e^{i\mathbf q\cdot\boldsymbol\rho}|^2=A_1^2+A_2^2+2A_1A_2\cos(\mathbf q\cdot\boldsymbol\rho).
$$

The last term is even in $\mathbf q$ and survives the average. For $q\rho\ll1$ the pair scatters as one defect with the dipole $P_1+P_2$. A close vacancy–interstitial pair can thus have a weaker signal than its separated members. The relative sign of the two dipoles has become visible, while reversing both at once still changes nothing.

## Where the sign remains, and an example in silver

The symbols carried over are these. The scattering vector is $\mathbf G+\mathbf q$, $\Omega$ is the atomic volume, $c$ the number of defects per atom, and $P$ the elastic dipole, positive for outward forces. The elastic matrix is $D_{ik}=C_{ijkl}q_jq_l$. The amplitude of one defect, in units of the atomic amplitude $f$, is $A+B$ to the order needed, where $A=-\mathbf G\cdot\mathsf D^{-1}P\mathbf q/\Omega$ is odd in $\mathbf q$ and $B$ is even. The leading symmetric intensity per atom is $\sum_s c_sA_s^2$.

The sign of $P$ appears first in the difference between the two sides of the reflection. For a defect with inversion symmetry, $\mathbf v(-\mathbf R)=-\mathbf v(\mathbf R)$, and the lattice sum for the amplitude is real:

$$
\Phi=\frac{f_D}{f}-\sum_n[1-\cos(\mathbf K\cdot\mathbf v_n)]\cos(\mathbf q\cdot\mathbf R_n)-\sum_n\sin(\mathbf K\cdot\mathbf v_n)\sin(\mathbf q\cdot\mathbf R_n).
$$

In the last sum the sine of the small phase may be replaced by the phase itself. The error is a sum over $v_n^3$, which converges and is of order $q$. What remains is $i\mathbf K\cdot\tilde{\mathbf u}$. Collecting the terms of order $q^0$ gives

$$
B=\frac{f_D}{f}-L(\mathbf q)-\frac{\mathbf q\cdot\mathsf D^{-1}P\mathbf q}{\Omega},
$$

$$
L(\mathbf q)=\sum_n[1-\cos(\mathbf G\cdot\mathbf v_n)]\cos(\mathbf q\cdot\mathbf R_n).
$$

At small $\mathbf q$ the last sum tends to the $L$ that measures overlap. The intensities on the two sides are $(B+A)^2$ and $(B-A)^2$, so their difference divided by their sum is

$$
\eta=\frac{2AB}{A^2+B^2}.
$$

These are intensities of the defects alone, in units of $f^2$. Measured values must first be freed of thermal scattering and divided by $f^2$ and the Debye–Waller factor at each of the two points, because these factors also change across the reflection. For $|A|\gg|B|$, $\eta$ is close to $2B/A$. It is proportional to $q$ only as far as $B$ stays constant. For a strong dipole $L(\mathbf q)$ falls roughly linearly with $|\mathbf q|$, and $\eta$ grows more slowly: for the interstitial in the table below, $\eta/q$ drops by about $30\,\%$ between the smallest and the largest $q$. Its sign is the sign of $AB$, so it reveals the sign of $P$ after the sign of $B$ has been established. For a vacancy with a weak relaxation, $B$ is close to $-1$. For an interstitial, $f_D/f$ may be $+1$, and $B$ is negative if $L$ and the elastic term outweigh it. An interstitial with a small dipole can have a positive $B$, and its asymmetry then has the sign that a contraction would give with negative $B$.

The lattice parameter offers a more direct route. In a uniform strain $\varepsilon$, a crystal of volume $V$ with $N_d$ equal defects has the energy

$$
E=\frac V2C_{ijkl}\varepsilon_{ij}\varepsilon_{kl}-N_dP_{ij}\varepsilon_{ij}.
$$

A free crystal takes the strain of lowest energy, for which $VC_{ijkl}\varepsilon_{kl}=N_dP_{ij}$. Set $i=j$ and sum. In a cubic crystal $C_{iikl}=(C_{11}+2C_{12})\delta_{kl}=3K_b\delta_{kl}$, where $K_b$ is the bulk modulus. The volume change per defect and the relative change of the lattice parameter are therefore

$$
\Delta V=\frac{V\varepsilon_{kk}}{N_d}=\frac{\mathrm{tr}P}{3K_b},\qquad
\frac{\Delta a}{a}=\frac{\varepsilon_{kk}}3=\sum_sc_s\frac{\Delta V_s}{3\Omega}.
$$

The second expression uses $V=N\Omega$. It is linear in the dipoles, and expansion and contraction have opposite effects on it.

Suppose that one species with an isotropic dipole $P_{ij}=p\,\delta_{ij}$ is present. The symmetric intensity gives $X=cp^2$, and the lattice parameter gives $Y=cp$. Then $p=X/Y$, with its sign, and $c=Y^2/X$. With two species these quotients are no longer properties of either one.

Silicon and germanium have two atoms per primitive cell. Their sublattices can move against each other, but this motion is opposed by springs whose stiffness stays finite as $q\to0$. The common displacement is of order $1/q$. It drives the relative motion through its strain, which is smaller by a factor $q$, and the defect forces drive it directly at order $q^0$. The relative displacements are therefore of order $q^0$ and even in $\mathbf q$. The leading amplitude becomes

$$
\Phi\simeq-\frac{F(\mathbf G)}{f}\,\frac{\mathbf G\cdot\mathsf D^{-1}P\mathbf q}{\Omega_c},
$$

where $F(\mathbf G)$ is the structure factor of the primitive cell and $\Omega_c$ its volume. The terms of order $q^0$ remain even, so the cross term again cancels in the average. At a reflection with $F(\mathbf G)=0$, such as (200) for spherical atoms on the diamond lattice, the leading term is absent.

The dipole in this formula is $-\partial E/\partial\varepsilon_{ij}$ with the relative positions of the sublattices relaxed. A chain shows the difference. Let the cell have length $\ell$ and two springs $k_1$ and $k_2$ in series, and let forces $\mp g$ stretch one spring $k_1$. A strain $\varepsilon$ lengthens the cell by $\varepsilon\ell$, of which $k_1$ takes $\varepsilon\ell k_2/(k_1+k_2)$. The work of the forces is $g$ times this length, so $P=g\ell k_2/(k_1+k_2)$. It does not depend on the distance between the two atoms.

For numbers, silver is a convenient crystal: it has one atom per primitive cell and is elastically far from isotropic. Take the rough values $a=0.409$ nm, $C_{11}=124$, $C_{12}=93$ and $C_{44}=46$ GPa. They give $\Omega=a^3/4=0.0171\ \mathrm{nm}^3$ and $K_b=103.3$ GPa. Let the interstitial have $\Delta V=1.5\,\Omega$ and the vacancy $\Delta V=-0.25\,\Omega$, which are also rough. With isotropic dipoles $p=K_b\Delta V$, and since $K_b\Omega=11.03$ eV,

$$
p_I=1.5\times11.03=16.55\ \mathrm{eV},\qquad
p_V=-0.25\times11.03=-2.76\ \mathrm{eV}.
$$

At the reflection (400), $G=8\pi/a=61.45\ \mathrm{nm}^{-1}$. For $\mathbf q$ parallel to $\mathbf G$ along a cube axis, $\mathsf D^{-1}\mathbf q=\mathbf q/(C_{11}q^2)$. Hence

$$
A=-\frac{p\,G}{\Omega C_{11}q}=-\frac{\Delta V}{\Omega}\,\frac{K_b}{C_{11}}\,\frac Gq .
$$

At $q=0.480\ \mathrm{nm}^{-1}$ the ratio $G/q$ is 128, and $K_b/C_{11}=0.833$. The interstitial has $A=-160$ and $A^2=25600$. The vacancy has $A=26.7$ and $A^2=711$.

These values can be set beside a lattice calculation that does not expand the phase factors. It uses $64^3$ primitive cells with periodic boundaries and forces between nearest neighbours. For a neighbour at $(a/2)(1,1,0)$ the force constants are $K_{xx}=K_{yy}=aC_{11}/4$, $K_{zz}=aC_{44}/2-aC_{11}/4$ and $K_{xy}=a(C_{12}+C_{44})/4$. The other neighbours follow by symmetry. In the long-wave limit $\mathsf D_{\rm lat}=\tfrac12\sum_{\mathbf h}\mathsf K_{\mathbf h}(\mathbf q\cdot\mathbf h)^2$, which with these constants equals $\Omega\mathsf D$. Radial forces $p\mathbf R/(2a^2)$ act on the twelve neighbours of the defect, and their dipole is $p$ because $\sum R_iR_j=2a^2\delta_{ij}$. The displacements follow from the linear equations in Fourier space, and the amplitude is summed over all displaced atoms. The dumbbell lies along $z$, perpendicular to $\mathbf K$, so its $f_D/f$ is $+1$. In units of $f^2$ per defect the results are:

| Defect | $q$ (nm⁻¹) | $A^2$ | Lattice | $\eta$ (%) |
|---|---:|---:|---:|---:|
| Interstitial | 0.48 | 25600 | 25585 | 8.5 |
| | 0.96 | 6400 | 6373 | 15.2 |
| | 1.92 | 1600 | 1554 | 23.6 |
| Vacancy | 0.48 | 711.1 | 710.7 | −7.4 |
| | 0.96 | 177.8 | 177.4 | −14.4 |
| | 1.92 | 44.4 | 44.0 | −27.7 |

The symmetric intensities approach the formula, while the asymmetries have opposite signs. At the smallest $q$ the even amplitudes are $B=-6.83$ for the interstitial and $-0.98$ for the vacancy. Both are negative, so in this model the sign of $\eta$ does separate expansion from contraction. The size of $B$ is less certain than its digits suggest. Doubling the edge of the periodic cell moves the interstitial value to $-6.79$, and if half of the same dipole is carried by forces on the second neighbours, it becomes $-4.6$. It also depends on the orientation: a dumbbell along $\mathbf K$ with half separation $0.3a$ has $f_D/f=-0.38$, which gives $B=-8.2$ and $\eta=10.2\,\%$ at the smallest $q$. For the interstitial, $2AB/(A^2+B^2)=2186/25647=8.5\,\%$.

The interstitial deviates from $A^2$ by $-15$, $-27$ and $-46$, although the first correction should be constant. Since $\Phi$ is real, the symmetric intensity and $\eta$ together give the squares of its odd and even parts. The even part contributes 47, 37 and 22, and the square of the odd part lies below $A^2$ by 62, 64 and 68. The second correction is nearly constant. The first falls with $q$, as expected from the factor $\cos(\mathbf q\cdot\mathbf R_n)$ in $L(\mathbf q)$.

Reversing the vacancy's dipole while the same atom stays missing changes its symmetric intensity at the smallest $q$ by $0.2\,\%$. Doubling the dipole multiplies it by 3.996.

Now choose $c_I=10^{-5}$ and ask for the vacancy concentration with the same leading signal:

$$
c_V=c_I\left(\frac{p_I}{p_V}\right)^2=36\times10^{-5}=3.6\times10^{-4}.
$$

At $q=0.48\ \mathrm{nm}^{-1}$ both populations give $0.256f^2$ per atom. The lattice parameter changes by $10^{-5}\times1.5/3=5\times10^{-6}$ for the interstitials and by $-3.6\times10^{-4}\times0.25/3=-3\times10^{-5}$ for the vacancies. If both populations are present, $X=4.5\times10^{-5}(K_b\Omega)^2$ and $Y=-7.5\times10^{-5}K_b\Omega$. Read as a single species, they would give $p=-0.6K_b\Omega=-6.6$ eV, which belongs to neither defect.

Thermal motion adds a term that also grows towards the reflection. A mode with mean energy $\mathcal E$ has half of it as potential energy, which gives the longitudinal mode the intensity $S_T=\mathcal E\,G^2/(\Omega C_{11}q^2)$ per atom, with

$$
\mathcal E=\frac{\hbar\omega}2\coth\frac{\hbar\omega}{2k_BT},\qquad
\omega=q\sqrt{\frac{C_{11}\Omega}{m}} .
$$

For the silver mass $m=107.9$ atomic mass units and the smallest $q$, $\hbar\omega=1.09$ meV. The thermal intensity is $32f^2$ at 300 K and $0.73f^2$ at 4 K, or 125 and 2.9 times the signal of either population. It has to be subtracted even in a cold crystal. This matters especially for the difference between the two sides, where $G^2$ in $S_T$ must be replaced by $K^2$. At the smallest $q$ this gives the thermal part an asymmetry of $2q/G=1.6\,\%$, so that half the thermal difference between the two sides amounts to about twice the symmetric defect signal at 300 K and to $4.5\,\%$ of it at 4 K. At 300 K it varies as $1/q^2$, like the defect signal, but at 4 K, where $\hbar\omega$ exceeds $k_BT$, it is closer to $1/q$. The intensities given here omit the Debye–Waller factor, which is about 0.7 for this reflection at 300 K. It multiplies the defect and the thermal scattering alike, so their ratio is unchanged. Overlap is minor by comparison: $2cL$ is about $1.5\times10^{-4}$ or less for both populations.

In a real silver crystal the chosen vacancy concentration would be high, since thermal vacancies in silver reach only a few times $10^{-4}$ even near melting. The assumption most easily broken is that of isolated defects, because mobile interstitials gather into clusters. If $n$ of them combine and their dipoles add, the number of scatterers falls by $n$ and each intensity rises by $n^2$. In the limit of small $q$, ten interstitials per cluster would raise the signal tenfold at a fixed number of interstitials. At larger $q$ the gain is smaller, both because the cluster has a finite size and because the displacements around it are strong. The lattice parameter would stay the same as long as the dipoles add. In silicon the sign itself should not be assumed from the words vacancy and interstitial; the dipole has to be calculated for the configuration and charge state in question.
